# Born solvation free energies of two monovalent ions and their radius sensitivity: a program that tests the result

```python
"""Born solvation free energy of a monovalent ion and its radius sensitivity.

Result under test, per mole:
    G(a) = -(K/a) (1 - 1/eps),   K = N_A e^2 / (8 pi eps0)
    dG/da = -G/a,   G(a+d) - G(a) = |G(a)| d/(a+d)
a: cavity radius, eps: relative permittivity of the solvent,
e: elementary charge, eps0: vacuum permittivity, N_A: Avogadro constant.
Independent roads: quadrature of the electric field energy, and a
finite-volume solution of the radial Poisson equation.
"""
import numpy as np
from scipy.constants import e, epsilon_0, N_A, pi
from scipy.integrate import quad
from scipy.linalg import solve_banded

NM = 1e-9
EPS_WATER = 78.0
RADII = (0.15, 0.20)          # nm
DELTA = 0.01                  # nm, assumed radius error
K = N_A * e**2 / (8 * pi * epsilon_0) / 1000 / NM   # kJ/mol nm
EV = e * N_A / 1000           # kJ/mol per eV


def born(a, eps=EPS_WATER):
    """Derived formula; a in nm, result in kJ/mol."""
    return -K / a * (1 - 1 / eps)


def field_energy(a, eps, upper=np.inf):
    """Field energy between radii a and upper (nm), in kJ/mol."""
    def integrand(s):
        r = s * a * NM
        field = e / (4 * pi * epsilon_0 * eps * r**2)
        density = 0.5 * epsilon_0 * eps * field**2
        return density * 4 * pi * r**2 * a * NM * N_A / 1000
    return quad(integrand, 1.0, upper / a, epsabs=1e-10, epsrel=1e-11)[0]


def transfer_energy(a, eps=EPS_WATER, upper=np.inf):
    """Solvent minus vacuum field energy, from quadrature."""
    return field_energy(a, eps, upper) - field_energy(a, 1.0, upper)


def poisson_potential(a, eps):
    """Potential (V) of a small charged shell inside a cavity of radius a.

    Logarithmic radial grid with a node on the cavity wall; the potential
    is set to zero at a distant outer sphere.
    """
    k = np.arange(-230, 921)
    r = a * NM * np.exp(0.01 * k)
    middle = 0.5 * (r[1:] + r[:-1])
    eps_link = np.where(k[:-1] >= 0, eps, 1.0)
    g = 4 * pi * epsilon_0 * eps_link * middle**2 / np.diff(r)
    n = len(g)                # unknown nodes; the last node is grounded
    bands = np.zeros((3, n))
    bands[1] = g
    bands[1, 1:] += g[:-1]
    bands[0, 1:] = -g[:-1]
    bands[2, :-1] = -g[:-1]
    charge = np.zeros(n)
    charge[0] = e
    return solve_banded((1, 1), bands, charge), k[:-1]


print(f"Relative permittivity of water (model input): {EPS_WATER:.0f}")
print(f"Born constant K: {K:.3f} kJ/mol nm")
print(f"Dielectric factor 1 - 1/eps: {1 - 1 / EPS_WATER:.5f}")
print(f"Conversion: 1 eV per ion = {EV:.3f} kJ/mol")
print(f"Assumed radius error: {DELTA:.2f} nm")

for a in RADII:
    G = born(a)
    vacuum = field_energy(a, 1.0)
    solvent = field_energy(a, EPS_WATER)
    assert abs(solvent - vacuum - G) < 1e-6 * abs(G)

    # Cavity potential of the solvent from the Poisson equation.
    phi_solvent, k = poisson_potential(a, EPS_WATER)
    phi_vacuum, _ = poisson_potential(a, 1.0)
    reaction = (phi_solvent - phi_vacuum)[k <= 0]
    phi = -e / (4 * pi * epsilon_0 * a * NM) * (1 - 1 / EPS_WATER)
    # Tolerance covers the grid step and the finite outer sphere.
    assert np.ptp(reaction) < 1e-6 * abs(phi)
    assert abs(reaction[0] - phi) < 5e-4 * abs(phi)
    assert abs(0.5 * e * reaction[0] * N_A / 1000 - G) < 5e-4 * abs(G)

    # Slope from central differences of the quadrature energy.
    h = 1e-4
    slope = -G / a
    numeric = (transfer_energy(a + h) - transfer_energy(a - h)) / (2 * h)
    assert abs(numeric - slope) < 1e-5 * slope

    # Finite radius changes, from the energy of the shell concerned.
    up = abs(G) * DELTA / (a + DELTA)
    down = -abs(G) * DELTA / (a - DELTA)
    shell_up = -transfer_energy(a, upper=a + DELTA)
    shell_down = transfer_energy(a - DELTA, upper=a)
    assert abs(shell_up - up) < 1e-6 * up
    assert abs(shell_down - down) < 1e-6 * abs(down)
    assert abs(down) > up

    # Half of the energy arises between a and 2a.
    half = transfer_energy(a, upper=2 * a) / transfer_energy(a)
    assert abs(half - 0.5) < 1e-6

    # Halving the permittivity.
    G_half_eps = transfer_energy(a, EPS_WATER / 2)
    loss = 1 - G_half_eps / transfer_energy(a)
    assert abs(loss - 1 / (EPS_WATER - 1)) < 1e-6

    print(f"--- Ion radius {a:.2f} nm ---")
    print(f"Outside field energy in vacuum: {vacuum:.1f} kJ/mol")
    print(f"Outside field energy in water: {solvent:.1f} kJ/mol")
    print(f"Cavity potential, formula: {phi:.3f} V")
    print(f"Cavity potential, Poisson solution: {reaction[0]:.3f} V")
    print(f"Solvation free energy: {G:.1f} kJ/mol")
    print(f"Solvation free energy: {G / EV:.3f} eV")
    print(f"Slope dG/da: {slope:.0f} kJ/mol per nm")
    print(f"Linear estimate of change: {slope * DELTA:.1f} kJ/mol")
    print(f"Exact change, radius enlarged: {up:+.1f} kJ/mol")
    print(f"Exact change, radius reduced: {down:+.1f} kJ/mol")
    print(f"Relative change of |G|, enlarged: {-100 * up / abs(G):+.2f} %")
    print(f"Relative change of |G|, reduced: {-100 * down / abs(G):+.2f} %")
    print(f"Linear change in eV: {slope * DELTA / EV:.3f} eV")
    print(f"Energy fraction between a and 2a: {half:.3f}")
    print(f"G with permittivity halved: {G_half_eps:.1f} kJ/mol")
    print(f"Loss of |G| with permittivity halved: {100 * loss:.2f} %")

small, large = RADII
# Logarithmic slope between the two ions, from quadrature energies.
log_slope = (np.log(transfer_energy(large) / transfer_energy(small))
             / np.log(large / small))
assert abs(log_slope + 1) < 1e-6
slope_ratio = (born(small) / small) / (born(large) / large)
assert abs(slope_ratio - (large / small)**2) < 1e-10

print("--- Comparison of the two ions ---")
print(f"G(0.20 nm) - G(0.15 nm): {born(large) - born(small):.1f} kJ/mol")
print(f"Ratio G(0.15 nm)/G(0.20 nm): {born(small) / born(large):.4f}")
print(f"Ratio of slopes, small to large ion: {slope_ratio:.4f}")
print(f"Logarithmic slope d ln|G| / d ln a: {log_slope:.4f}")
print("PASS")
```

Printed output:

```
Relative permittivity of water (model input): 78
Born constant K: 69.468 kJ/mol nm
Dielectric factor 1 - 1/eps: 0.98718
Conversion: 1 eV per ion = 96.485 kJ/mol
Assumed radius error: 0.01 nm
--- Ion radius 0.15 nm ---
Outside field energy in vacuum: 463.1 kJ/mol
Outside field energy in water: 5.9 kJ/mol
Cavity potential, formula: -9.477 V
Cavity potential, Poisson solution: -9.475 V
Solvation free energy: -457.2 kJ/mol
Solvation free energy: -4.738 eV
Slope dG/da: 3048 kJ/mol per nm
Linear estimate of change: 30.5 kJ/mol
Exact change, radius enlarged: +28.6 kJ/mol
Exact change, radius reduced: -32.7 kJ/mol
Relative change of |G|, enlarged: -6.25 %
Relative change of |G|, reduced: +7.14 %
Linear change in eV: 0.316 eV
Energy fraction between a and 2a: 0.500
G with permittivity halved: -451.2 kJ/mol
Loss of |G| with permittivity halved: 1.30 %
--- Ion radius 0.20 nm ---
Outside field energy in vacuum: 347.3 kJ/mol
Outside field energy in water: 4.5 kJ/mol
Cavity potential, formula: -7.108 V
Cavity potential, Poisson solution: -7.107 V
Solvation free energy: -342.9 kJ/mol
Solvation free energy: -3.554 eV
Slope dG/da: 1714 kJ/mol per nm
Linear estimate of change: 17.1 kJ/mol
Exact change, radius enlarged: +16.3 kJ/mol
Exact change, radius reduced: -18.0 kJ/mol
Relative change of |G|, enlarged: -4.76 %
Relative change of |G|, reduced: +5.26 %
Linear change in eV: 0.178 eV
Energy fraction between a and 2a: 0.500
G with permittivity halved: -338.4 kJ/mol
Loss of |G| with permittivity halved: 1.30 %
--- Comparison of the two ions ---
G(0.20 nm) - G(0.15 nm): 114.3 kJ/mol
Ratio G(0.15 nm)/G(0.20 nm): 1.3333
Ratio of slopes, small to large ion: 1.7778
Logarithmic slope d ln|G| / d ln a: -1.0000
PASS
```
